# Electron coalescence cusps and pair functions in d dimensions: a numerical check

```python
"""Coalescence cusp of two electrons in d dimensions (Hartree atomic units).

Result under test: for repulsion 1/r, a pair amplitude of relative angular
momentum l behaves as r^l (1 + gamma r) with gamma = 1/(d + 2l - 1).
So gamma = 1/(d-1) for l = 0 (unlike spins, nonzero at contact) and
gamma = 1/(d+1) for l = 1 (like spins). In two dimensions the averaged pair
function g obeys g'(0) = 2 g(0), and for like spins g'''(0) = 2 g''(0).

Symbols: r = electron distance, R = distance of the pair centre (or of the
reference electron) from the trap centre, omega = trap frequency,
n = electron density, g = pair density / (n n).
The relative Hamiltonian is -Laplacian + omega^2 r^2 / 4 + coupling / r.
"""
from math import comb
import numpy as np
import sympy as sp
from mpmath import mp
from scipy.special import i0e

mp.dps = 80   # monomials are nearly dependent, so many digits are carried


def solve_linear(matrix, rhs):
    """Gaussian elimination for arrays of high-precision numbers."""
    n = len(rhs)
    work = np.column_stack([matrix, rhs])
    for k in range(n - 1):
        factors = work[k + 1:, k] / work[k, k]
        work[k + 1:, k:] = work[k + 1:, k:] - np.outer(factors, work[k, k:])
    x = rhs.copy()
    for k in reversed(range(n)):
        known = sum(work[k, k + 1:n] * x[k + 1:])
        x[k] = (work[k, n] - known) / work[k, k]
    return x


def ground_state(d, channels, omega, coupling=1, anis=0, size=32, box=7):
    """Variational state in powers r^(l+k), k = 0, 1, ..., inside a ball.

    No condition on the slope at r = 0 is imposed. The edge of the ball is
    free; it cannot alter the local law at r = 0. Several channels are used
    only for d = 2, with the trap factor 1 + anis*cos(2 phi).
    For one channel the angular overlap is a harmless common factor.
    Returns energy, slope of leading channel, coefficients in r, and the
    share of the norm outside the leading channel.
    """
    omega, anis = mp.mpf(omega), mp.mpf(anis)
    length = box / mp.sqrt(omega)
    trap = omega**2 * length**2 / 4
    phi = 2 * np.pi * np.arange(64) / 64
    basis = [(l, l + k) for l in channels for k in range(size)]
    overlap, quadrupole = {}, {}
    for l in channels:
        for m in channels:
            product = np.cos(l * phi) * np.cos(m * phi)
            overlap[l, m] = mp.mpf(round(float(product.mean()), 12))
            mixed = float((product * np.cos(2 * phi)).mean())
            quadrupole[l, m] = mp.mpf(round(mixed, 12))
    total = len(basis)
    ham = np.empty((total, total), dtype=object)
    mass = np.empty((total, total), dtype=object)
    for i, (l, a) in enumerate(basis):
        for j, (m, b) in enumerate(basis):
            p = a + b + d - 1
            same = overlap[l, m]
            mass[i, j] = same / (p + 1)
            value = quadrupole[l, m] * anis * trap / (p + 3)
            if same != 0:
                top = a * b + l * (l + d - 2)
                kinetic = mp.mpf(top) / (p - 1) / length**2 if top else 0
                value += same * (kinetic + coupling / length / p
                                 + trap / (p + 3))
            ham[i, j] = value
    c = np.array([mp.mpf(0)] * total, dtype=object)
    for k in range(9):
        c[k] = mp.mpf((-1)**k * comb(8, k))
    energy = mp.mpf(0)
    for step in range(8):
        shift = mp.mpf(0) if step < 5 else energy
        c = solve_linear(ham - mass * shift, mass.dot(c))
        c = c / c[0]
        norm = c.dot(mass.dot(c))
        energy = c.dot(ham.dot(c)) / norm
    lead = c[:size]
    share = 1 - lead.dot(mass[:size, :size].dot(lead)) / norm
    coeffs = [lead[k] / length**k for k in range(size)]
    return float(energy), float(coeffs[1]), coeffs, float(share)


# --- Cartesian Laplacian of r times a harmonic polynomial -----------------
for d in range(2, 6):
    xs = sp.symbols("x1:%d" % (d + 1), positive=True)
    dist = sp.sqrt(sum(x**2 for x in xs))
    for l, harmonic in enumerate([sp.Integer(1), xs[0], xs[0] * xs[1]]):
        lap = sum(sp.diff(harmonic * dist, x, 2) for x in xs)
        ratio = sp.simplify(lap * dist / harmonic)
        assert sp.simplify(ratio - (d + 2 * l - 1)) == 0

# --- slopes found variationally, without imposing the cusp ----------------
OMEGA = 0.4
print("Trap frequency for slope table: %.2f hartree" % OMEGA)
states = {}
for d, l in [(2, 0), (3, 0), (4, 0), (1, 1), (2, 1), (3, 1), (4, 1)]:
    states[d, l] = ground_state(d, [l], OMEGA)
    slope = states[d, l][1]
    law = 1 / (d + 2 * l - 1)
    print("d=%d l=%d slope: computed %.5f, law %.5f 1/bohr"
          % (d, l, slope, law))
    assert abs(slope - law) < 1e-5

# an l = 1 state in d = 2 has the radial energy of an l = 0 state in d = 4
print("Relative energy d=2 l=1: %.5f hartree" % states[2, 1][0])
print("Relative energy d=4 l=0: %.5f hartree" % states[4, 0][0])
assert abs(states[2, 1][0] - states[4, 0][0]) < 1e-5

# the repulsion alone causes the slope
for strength in (0, 2):
    slope = ground_state(2, [0], OMEGA, coupling=strength)[1]
    print("d=2 l=0 slope, repulsion %d/r: %.5f 1/bohr"
          % (strength, abs(slope) if abs(slope) < 1e-6 else slope))
    assert abs(slope - strength) < 1e-5

# --- integrated radial equation: f' = Coulomb part + regular part ---------
energy, _, coeffs, _ = states[2, 0]
for r in (0.01, 0.1, 1.0):
    deriv = float(sum(k * a * r**(k - 1) for k, a in enumerate(coeffs) if k))
    coulomb = float(sum(a * r**k / (k + 1) for k, a in enumerate(coeffs)))
    regular = float(sum(a * (OMEGA**2 / 4 * r**(k + 3) / (k + 4)
                             - energy * r**(k + 1) / (k + 2))
                        for k, a in enumerate(coeffs)))
    print("d=2 r=%.2f bohr: f'/f(0) %.5f = Coulomb %.5f + rest %.5f 1/bohr"
          % (r, deriv, coulomb, regular))
    assert abs(deriv - coulomb - regular) < 1e-5

# --- anisotropic trap mixes angular momenta but keeps the cusp ------------
# The admixtures hold for this disc (radius about 7.9 bohr) and three channels.
# In a large disc with seven channels they are about 0.18 and 0.08.
ANIS = -0.6
print("Anisotropy factor of trap: %.1f" % ANIS)
for channels, law in (([0, 2, 4], 1.0), ([1, 3, 5], 1 / 3)):
    _, slope, _, share = ground_state(2, channels, OMEGA, anis=ANIS,
                                      size=24, box=5)
    print("Anisotropic d=2, leading l=%d: slope %.5f 1/bohr, admixture %.4f"
          % (channels[0], slope, share))
    assert share > 1e-3
    assert abs(slope - law) < 1e-5

# --- closed two-electron states in two dimensions -------------------------
x1, y1, x2, y2 = sp.symbols("x1 y1 x2 y2", real=True)
r12 = sp.sqrt((x1 - x2)**2 + (y1 - y2)**2)
square_sum = x1**2 + y1**2 + x2**2 + y2**2
points = [(0.3, -0.4, 1.1, 0.7), (-0.9, 0.2, 0.5, -1.3)]
for l, name in ((0, "singlet"), (1, "triplet")):
    w = sp.Rational(1, 2 * l + 1)
    psi = (((x1 - x2) + sp.I * (y1 - y2))**l * (1 + w * r12)
           * sp.exp(-w * square_sum / 2))
    local = (-sum(sp.diff(psi, q, 2) for q in (x1, y1, x2, y2)) / (2 * psi)
             + w**2 * square_sum / 2 + 1 / r12)
    local_energy = sp.lambdify((x1, y1, x2, y2), local, "numpy")
    values = [complex(local_energy(*point)) for point in points]
    relative = ground_state(2, [l], mp.mpf(1) / (2 * l + 1))[0]
    print("%s: omega %.5f, relative energy %.5f, total energy %.5f hartree"
          % (name, float(w), relative, values[0].real))
    assert abs(values[0] - values[1]) < 1e-10
    assert abs(values[0] - (relative + float(w))) < 1e-5

# --- density and pair function from these states --------------------------
nodes, weights = np.polynomial.legendre.leggauss(200)


class Dot:
    """Two electrons in the closed state, relative angular momentum l."""

    def __init__(self, l):
        self.l, self.w = l, 1 / (2 * l + 1)
        end = 12 / np.sqrt(self.w)
        self.s = end * (nodes + 1) / 2
        self.ds = end * weights / 2
        pair = np.sum(self.ds * 2 * np.pi * self.s * self.radial(self.s)
                      * np.exp(-self.w * self.s**2 / 2))
        self.norm = 1 / (pair * np.pi / (2 * self.w))

    def radial(self, s):
        return s**(2 * self.l) * (1 + self.w * s)**2

    def density(self, a):
        a = np.asarray(a, dtype=float)[..., None]
        s = self.s
        kernel = (np.exp(-self.w * ((s - a)**2 + a**2))
                  * i0e(2 * self.w * a * s))
        return 4 * np.pi * self.norm * np.sum(
            self.ds * s * self.radial(s) * kernel, axis=-1)

    def g(self, centre, r, fraction):
        """Angular average; electrons at R - fraction*r, R + (1-fraction)*r."""
        phi = 2 * np.pi * np.arange(48) / 48
        direction = np.exp(1j * phi)
        a = abs(centre - fraction * r * direction)
        b = abs(centre + (1 - fraction) * r * direction)
        pair = (2 * self.norm * self.radial(r)
                * np.exp(-self.w * (a**2 + b**2)))
        return float(np.mean(pair / (self.density(a) * self.density(b))))

    def taylor(self, centre, fraction):
        """Power coefficients of g at r = 0 by interpolation."""
        span = 0.4
        t = np.linspace(0, 1, 9)
        values = [self.g(centre, span * x, fraction) for x in t]
        c = np.linalg.solve(np.vander(t, increasing=True), values)
        return c / span**np.arange(9)


CENTRE = 0.5
singlet, triplet = Dot(0), Dot(1)
for dot in (singlet, triplet):
    count = np.sum(dot.ds * 2 * np.pi * dot.s * dot.density(dot.s))
    assert abs(count - 2) < 1e-8
print("Singlet density at trap centre: %.5f 1/bohr^2" % singlet.density(0.0))
print("Singlet g(0) at trap centre: %.5f" % singlet.g(0.0, 0.0, 0.5))
print("Chosen off-centre distance R: %.2f bohr" % CENTRE)
print("Singlet density at R: %.5f 1/bohr^2" % singlet.density(CENTRE))
for fraction, label in ((0.5, "fixed pair centre"),
                        (0.0, "fixed reference electron")):
    c = singlet.taylor(CENTRE, fraction)
    print("Singlet, %s: g(0) %.5f, g'(0) %.5f 1/bohr, ratio %.5f 1/bohr"
          % (label, c[0], c[1], c[1] / c[0]))
    assert abs(c[1] / c[0] - 2) < 1e-4
    c = triplet.taylor(CENTRE, fraction)
    second, third = 2 * c[2], 6 * c[3]
    print("Triplet, %s: g''(0) %.5f 1/bohr^2, g'''(0) %.5f 1/bohr^3"
          % (label, second, third))
    print("  ratio g'''(0)/g''(0): %.5f 1/bohr" % (third / second))
    assert abs(c[0]) < 1e-10 and abs(c[1]) < 1e-6
    assert abs(third / second - 2) < 1e-3   # third derivative, interpolated

contact = singlet.g(CENTRE, 0.0, 0.5)
for r in (0.05, 0.1, 0.2, 0.5):
    print("Singlet r=%.2f bohr: g %.5f, linear law %.5f"
          % (r, singlet.g(CENTRE, r, 0.5), contact * (1 + 2 * r)))

print("success")
```

It prints:

```
Trap frequency for slope table: 0.40 hartree
d=2 l=0 slope: computed 1.00000, law 1.00000 1/bohr
d=3 l=0 slope: computed 0.50000, law 0.50000 1/bohr
d=4 l=0 slope: computed 0.33333, law 0.33333 1/bohr
d=1 l=1 slope: computed 0.50000, law 0.50000 1/bohr
d=2 l=1 slope: computed 0.33333, law 0.33333 1/bohr
d=3 l=1 slope: computed 0.25000, law 0.25000 1/bohr
d=4 l=1 slope: computed 0.20000, law 0.20000 1/bohr
Relative energy d=2 l=1: 1.16753 hartree
Relative energy d=4 l=0: 1.16753 hartree
d=2 l=0 slope, repulsion 0/r: 0.00000 1/bohr
d=2 l=0 slope, repulsion 2/r: 2.00000 1/bohr
d=2 r=0.01 bohr: f'/f(0) 1.00009 = Coulomb 1.00500 + rest -0.00491 1/bohr
d=2 r=0.10 bohr: f'/f(0) 0.99797 = Coulomb 1.04999 + rest -0.05202 1/bohr
d=2 r=1.00 bohr: f'/f(0) 0.69905 = Coulomb 1.47514 + rest -0.77608 1/bohr
Anisotropy factor of trap: -0.6
Anisotropic d=2, leading l=0: slope 1.00000 1/bohr, admixture 0.2072
Anisotropic d=2, leading l=1: slope 0.33333 1/bohr, admixture 0.1023
singlet: omega 1.00000, relative energy 2.00000, total energy 3.00000 hartree
triplet: omega 0.33333, relative energy 1.00000, total energy 1.33333 hartree
Singlet density at trap centre: 0.43613 1/bohr^2
Singlet g(0) at trap centre: 0.19347
Chosen off-centre distance R: 0.50 bohr
Singlet density at R: 0.38152 1/bohr^2
Singlet, fixed pair centre: g(0) 0.15334, g'(0) 0.30669 1/bohr, ratio 2.00000 1/bohr
Triplet, fixed pair centre: g''(0) 0.23269 1/bohr^2, g'''(0) 0.46538 1/bohr^3
  ratio g'''(0)/g''(0): 2.00001 1/bohr
Singlet, fixed reference electron: g(0) 0.15334, g'(0) 0.30669 1/bohr, ratio 2.00000 1/bohr
Triplet, fixed reference electron: g''(0) 0.23269 1/bohr^2, g'''(0) 0.46540 1/bohr^3
  ratio g'''(0)/g''(0): 2.00009 1/bohr
Singlet r=0.05 bohr: g 0.16898, linear law 0.16868
Singlet r=0.10 bohr: g 0.18520, linear law 0.18401
Singlet r=0.20 bohr: g 0.21917, linear law 0.21468
Singlet r=0.50 bohr: g 0.32941, linear law 0.30669
success
```
